# The Gribakin–Flambaum scattering length and its mass scaling across Yb isotope pairs

## Conventions and premises

Two atoms of masses $m_1$ and $m_2$, with reduced mass $\mu=m_1m_2/(m_1+m_2)$, interact through a single central potential $V(r)$ that vanishes at infinity. They are treated as structureless particles, and as bosons when identical, so that the s wave is allowed. At zero energy the s-wave radial function $u=r\psi$ obeys

$$u''+k^2(r)\,u=0,\qquad k^2(r)=-\frac{2\mu V(r)}{\hbar^2}.\tag{1}$$

The scattering length $a$ is defined by the regular solution through $u\propto r-a$ as $r\to\infty$. We use three premises.

1. **Wall.** $V$ changes sign once, at $r_0$, and is positive for $r<r_0$. It is close to linear across the turning-point region, and the wall is thick enough that the regular solution is the one that decays into it.
2. **Well.** The WKB condition $|k'|\ll k^2$ holds from the turning-point region out to a matching region around a radius $r_m$.
3. **Tail.** In the matching region and beyond it, $V=-C_6/r^6$ with $C_6>0$.

The van der Waals length and the zero-energy WKB phase are

$$\beta_6=\left(\frac{2\mu C_6}{\hbar^2}\right)^{1/4},\qquad \Phi=\int_{r_0}^{\infty}k(r)\,dr .\tag{2}$$

The phase $\Phi$ contains no turning-point correction. We write $s=\Phi/\pi$.

## Problem 1. The zero-energy solution in the tail

Solve Eq. (1) for $V=-C_6/r^6$, using the variable $x=\beta_6^2/(2r^2)$.

**Solution.** In the tail $k^2=\beta_6^4/r^6$, so Eq. (1) becomes $r^2u''+4x^2u=0$. Put $u=\sqrt r\,Z(x)$ and $D=x\,d/dx$. Since $r\,d/dr$ acts on a function of $x$ as $-2D$,

$$r^2u''=\sqrt r\left(\tfrac12-2D\right)\left(-\tfrac12-2D\right)Z=\sqrt r\left(4D^2-\tfrac14\right)Z .$$

Hence $(D^2+x^2-\tfrac1{16})Z=0$, which is Bessel's equation of order $1/4$. The order is not an integer, so $J_{1/4}$ and $J_{-1/4}$ are independent, and the general solution is

$$u=\sqrt r\,\left[A\,J_{-1/4}(x)-B\,J_{1/4}(x)\right].\tag{3}$$

Large distances correspond to small $x$, and distances well inside $\beta_6$ to large $x$.

## Problem 2. The scattering length in terms of the coefficients

Express $a$ through $B/A$ and $\beta_6$.

**Solution.** For small $x$, $J_\nu(x)=(x/2)^\nu[1+O(x^2)]/\Gamma(1+\nu)$. Here $(x/2)^{1/4}=\sqrt{\beta_6/(2r)}$, so as $r\to\infty$

$$\sqrt r\,J_{-1/4}\to\sqrt{\frac{2}{\beta_6}}\;\frac{r}{\Gamma(3/4)},\qquad \sqrt r\,J_{1/4}\to\sqrt{\frac{\beta_6}{2}}\;\frac{1}{\Gamma(5/4)} .$$

The first solution supplies the term linear in $r$, and the second the constant. The corrections are of relative order $r^{-4}$ and contribute to neither. Comparison with $u\propto r-a$ gives

$$a=\frac BA\,\frac{\beta_6}{2}\,\frac{\Gamma(3/4)}{\Gamma(5/4)} .$$

Now use $\Gamma(5/4)=\Gamma(1/4)/4$ and the reflection formula $\Gamma(1/4)\Gamma(3/4)=\pi\sqrt2$:

$$a=\sqrt2\,\bar a\,\frac BA,\qquad \bar a=\frac{2\pi}{\Gamma(1/4)^2}\,\beta_6 .\tag{4}$$

Numerically $\bar a/\beta_6$ = 0.478. The tail thus fixes the length $\bar a$, and the potential at shorter range enters through the single ratio $B/A$.

## Problem 3. The wave that leaves the well

Write the WKB solution in the matching region in terms of $\Phi$ and $x$. Find the condition that premises 2 and 3 together put on $r_m$.

**Solution.** At a linear turning point, the Airy connection formula continues the solution that decays into the wall as

$$u=k^{-1/2}\cos\left(\int_{r_0}^{r}k\,dr'-\frac\pi4\right).$$

Split the integral into the whole phase minus the part beyond $r$. In the matching region that part lies in the tail, where $k=\beta_6^2/r^3$:

$$\int_{r_0}^{r}k\,dr'=\Phi-\int_r^\infty\frac{\beta_6^2}{r'^3}\,dr'=\Phi-x .$$

The Bessel variable $x$ is therefore the phase that remains between $r$ and infinity, and

$$u=\frac{r^{3/2}}{\beta_6}\cos\left(\Phi-x-\frac\pi4\right).\tag{5}$$

In the tail $|k'|/k^2=3r^2/\beta_6^2=3/(2x)$. The WKB condition there reads $x\gg1$, so the premises require $r_m\ll\beta_6$. Since $\Phi$ exceeds the value of $x$ at $r_m$, they also imply $\Phi\gg1$. The integral that defines $\Phi$ runs to infinity, but the WKB wave function is used no farther out than the matching region.

## Problem 4. Matching

Determine $A$ and $B$, and from them the scattering length.

**Solution.** The condition $x\gg1$ also permits the large-argument form $J_\nu(x)\simeq\sqrt{2/(\pi x)}\,\cos(x-\nu\pi/2-\pi/4)$. With it Eq. (3) becomes

$$u\simeq\frac{2}{\sqrt\pi}\,\frac{r^{3/2}}{\beta_6}\left[A\cos\left(x-\frac\pi8\right)-B\cos\left(x-\frac{3\pi}8\right)\right].$$

This has the same envelope $r^{3/2}$ as Eq. (5). The constant $2/\sqrt\pi$ cancels from $B/A$, so we set the bracket equal to the cosine in Eq. (5). With $y=x-\pi/8$ and $\theta=\Phi-3\pi/8$, the condition is

$$\left(A-\frac B{\sqrt2}\right)\cos y-\frac B{\sqrt2}\sin y=\cos\theta\cos y+\sin\theta\sin y .$$

It must hold throughout the matching region, so the coefficients of $\sin y$ and $\cos y$ agree separately:

$$B=-\sqrt2\,\sin\left(\Phi-\frac{3\pi}8\right),\qquad A=\cos\theta-\sin\theta=\sqrt2\,\cos\left(\Phi-\frac\pi8\right).$$

The subtraction formula for the sine gives $B=\cos(\Phi-\pi/8)-\sin(\Phi-\pi/8)$. Inserting $A$ and $B$ in Eq. (4) yields the **Gribakin–Flambaum formula**, valid under premises 1 to 3:

$$\boxed{\,a=\bar a\left[1-\tan\left(\Phi-\frac\pi8\right)\right]\,}\tag{6}$$

Two potentials that satisfy the premises and share $\bar a$ and $\Phi$ modulo $\pi$ have the same scattering length at this order, whatever the shapes of their wells.

## Problem 5. Zeros, poles and bound states

Locate the zeros and poles of Eq. (6), and find the number $N$ of s-wave bound states.

**Solution.** Let $n$ be an integer. The tangent equals 1 at $s=n+3/8$, where $a$ vanishes, and it diverges at $s=n+5/8$. At fixed $\bar a$, the slope $da/d\Phi=-\bar a/\cos^2(\Phi-\pi/8)$ is negative. Between successive poles $a$ therefore falls from $+\infty$ to $-\infty$, and

$$a<0\quad\text{for}\quad n+\tfrac38<s<n+\tfrac58 .\tag{7}$$

By Sturm's oscillation theorem, $N$ equals the number of nodes of the regular zero-energy solution at $r>0$. There is no node inside the wall, where $u''$ has the sign of $u$. In the well, the nodes are those of the WKB cosine, whose argument rises from $-\pi/4$.

To follow this argument through the tail, write $J_{1/4}=\mathcal R\cos\vartheta$ and $Y_{1/4}=\mathcal R\sin\vartheta$, with $Y$ the Bessel function of the second kind and $\mathcal R>0$. The Wronskian gives $\mathcal R^2\,d\vartheta/dx=2/(\pi x)$, so $\vartheta$ increases with $x$. It starts from $-\pi/2$ at $x=0$ and approaches $x-3\pi/8$ at large $x$. The tail solution that joins Eq. (5) is then

$$u\propto\sqrt r\,\mathcal R\cos\left(\Phi-\frac{5\pi}8-\vartheta\right).$$

The argument of this cosine keeps rising with $r$ and tends to $\Phi-\pi/8$. A node occurs each time it passes one of $\pi/2,\ 3\pi/2,\dots$ Counting these passages gives, for $s$ away from a pole,

$$N=\left\lfloor s+\tfrac38\right\rfloor ,\tag{8}$$

where $\lfloor\cdot\rfloor$ is the integer part. As $s$ grows, $N$ rises by one at each pole of $a$. The scattering length is large and negative just before the new level appears, and large and positive just after.

## Problem 6. An unknown phase

Suppose that $\bar a$ is known and that $\Phi$ is uniformly distributed modulo $\pi$. Find the probability that $a>0$ and the distribution of $a$.

**Solution.** By Eq. (7), negative values occupy an interval of length $1/4$ in each unit period of $s$. Therefore

$$P(a>0)=\tfrac34 .$$

Each real value of $a$ is taken once per period, and $|da/d\Phi|=[\bar a^2+(a-\bar a)^2]/\bar a$. The probability density is

$$P(a)=\frac1\pi\left|\frac{d\Phi}{da}\right|=\frac1\pi\,\frac{\bar a}{(a-\bar a)^2+\bar a^2} .$$

This is a Cauchy distribution with median $\bar a$ and half-width $\bar a$ at half maximum. Its integral over positive $a$ is $1/2+(\arctan 1)/\pi=3/4$, as found by counting. Half of the probability lies between $0$ and $2\bar a$, a quarter above $2\bar a$ and a quarter below zero. The preference for positive $a$ arises because the centre of the distribution is displaced from zero by one half-width.

## Problem 7. A potential solvable in closed form

For the potential

$$V(r)=C_6\left(\frac{\sigma^4}{r^{10}}-\frac1{r^6}\right),\tag{9}$$

calculate $\Phi$. Then solve Eq. (1) without the WKB approximation and find the error of Eq. (6).

**Solution.** The turning point is $r_0=\sigma$. The substitution $v=\sigma^2/r^2$ gives

$$\Phi=\frac{\beta_6^2}{2\sigma^2}\int_0^1\sqrt{1-v^2}\,dv=\frac{\pi\beta_6^2}{8\sigma^2},\qquad s=\frac{\beta_6^2}{8\sigma^2}.\tag{10}$$

Introduce $z=\beta_6^4/(16\,s\,r^4)$, so that $\sigma^4/r^4=z/(4s)$ and $r^2u''=16z^2u_{zz}+20z\,u_z$. Equation (1) becomes

$$z\,u_{zz}+\tfrac54\,u_z+\left(s-\tfrac z4\right)u=0 .$$

Setting $u=e^{-z/2}w(z)$ turns this into Kummer's equation,

$$z\,w_{zz}+\left(\tfrac54-z\right)w_z-p\,w=0,\qquad p=\tfrac58-s .$$

The wall lies at large $z$, and the solution for which $u$ decays there is Tricomi's function $w=U(p,5/4,z)$. Its expansion at small $z$, that is at large $r$, is

$$U=\frac{\Gamma(1/4)}{\Gamma(p)}\,z^{-1/4}+\frac{\Gamma(-1/4)}{\Gamma(p-1/4)}+O(z^{3/4}).$$

With $z^{-1/4}=2s^{1/4}r/\beta_6$ and $\Gamma(-1/4)=-4\Gamma(3/4)$, comparison with $u\propto r-a$ gives

$$a=\sqrt2\,\bar a\,s^{-1/4}\,\frac{\Gamma(5/8-s)}{\Gamma(3/8-s)} .$$

Apply the reflection formula to both gamma functions. It produces the factor $\sin(3\pi/8-\Phi)/\cos(\Phi-\pi/8)$, which is the ratio $B/A$ of Problem 4. Thus

$$a=\bar a\left[1-\tan\left(\Phi-\frac\pi8\right)\right]G(s),\qquad G(s)=\frac{\Gamma(s+5/8)}{s^{1/4}\,\Gamma(s+3/8)} .\tag{11}$$

The factor $G$ is finite and positive for $s>0$, so for this potential Eq. (6) places every zero and every pole correctly.

To find the size of $G$, use Stirling's series. The coefficients of $1/s$ and $1/s^2$ in $\ln\Gamma(s+h)$ are $B_2(h)/2$ and $-B_3(h)/6$, where $B_j$ are the Bernoulli polynomials. Because $B_j(1-h)=(-1)^jB_j(h)$, the odd powers of $1/s$ cancel between $h=5/8$ and $h=3/8$. With $B_3(5/8)=-15/512$,

$$G(s)=1+\frac{5}{512\,s^2}+O(s^{-4}).\tag{12}$$

For the potential (9), the relative error of Eq. (6) falls as the inverse square of the phase.

## Problem 8. Mass scaling

Add a fourth premise: all isotope pairs of an element share the same $V(r)$. Express $a$ for any pair through the values $\bar a_{\rm r}$ and $s_{\rm r}$ of a reference pair with reduced mass $\mu_{\rm r}$. Find the direction in which $a$ moves with mass, the length of one cycle, and the phase of a mixed pair.

**Solution.** The turning point does not depend on the mass, and $k\propto\sqrt\mu$ at every $r$. Hence $\Phi\propto\mu^{1/2}$ for any shape of the well, while $\bar a\propto\mu^{1/4}$. With $q=\mu/\mu_{\rm r}$,

$$s=s_{\rm r}\sqrt q,\qquad a=\bar a_{\rm r}\,q^{1/4}\left[1-\tan\left(\pi s_{\rm r}\sqrt q-\frac\pi8\right)\right].\tag{13}$$

Writing $t=\tan(\Phi-\pi/8)$ and differentiating gives

$$\mu\frac{da}{d\mu}=\frac{\bar a}{4}\left[(1-t)-2\Phi\,(1+t^2)\right].$$

Since $1-t\le\tfrac32(1+t^2)$ for all real $t$, the bracket is negative whenever $\Phi\ge1$. The scattering length therefore decreases with mass between poles. The zeros and poles lie at

$$\mu_{\rm zero}=\mu_{\rm r}\left(\frac{n+3/8}{s_{\rm r}}\right)^2,\qquad \mu_{\rm pole}=\mu_{\rm r}\left(\frac{n+5/8}{s_{\rm r}}\right)^2 .\tag{14}$$

One cycle raises $s$ by one and takes a relative mass change $\Delta\mu/\mu=2/s+1/s^2$. The more levels the well holds, the smaller the relative change of mass that carries $a$ through all real values.

For a mixed pair with masses $\bar m\pm d$, the reduced mass satisfies $2\mu=\bar m\,(1-d^2/\bar m^2)$. Its phase differs from that of two atoms of mass $\bar m$ by

$$\Delta s=-\frac{s\,d^2}{2\bar m^2}\tag{15}$$

to leading order in $d/\bar m$. The mass difference enters at second order, so to first order the phase of a pair is set by its mean mass.

## Problem 9. Ytterbium isotope pairs in a model potential

Take the atomic masses of $^{168}$Yb, $^{170}$Yb, $^{172}$Yb, $^{174}$Yb and $^{176}$Yb as 167.934, 169.935, 171.936, 173.939 and 175.943 amu. Describe all pairs by the potential (9), with the assumed parameters $C_6$ = 2000 $E_ha_0^6$ and $\sigma$ = 7 $a_0$, where $E_h$ is the hartree and $a_0$ the Bohr radius. The results are those of this model and are not values for real ytterbium.

Calculate $s$, $N$ and $a$ across the isotope range, explain the signs, and find how sensitive the pattern is to $\sigma$.

**Solution.** Choose 172 + 172 as the reference pair. Equations (2), (4) and (10) give $\beta_6$ = 158.2 $a_0$, $\bar a_{\rm r}$ = 75.63 $a_0$ and $s_{\rm r}$ = 63.869. Equations (13) and (8) then give the following values, in order of increasing reduced mass.

| Pair | $2\mu$ (amu) | $s=\Phi/\pi$ | $N$ | $a/a_0$ |
|---|---|---|---|---|
| 168 + 168 | 167.934 | 63.122 | 63 | 76.0 |
| 168 + 170 | 168.929 | 63.308 | 63 | 26.4 |
| 170 + 170 | 169.935 | 63.497 | 63 | -101.3 |
| 170 + 172 | 170.930 | 63.682 | 64 | 491.7 |
| 168 + 176 | 171.845 | 63.852 | 64 | 162.8 |
| 172 + 172 | 171.936 | 63.869 | 64 | 154.0 |
| 174 + 174 | 173.939 | 64.240 | 64 | 47.1 |
| 174 + 176 | 174.935 | 64.424 | 64 | -27.9 |
| 176 + 176 | 175.943 | 64.609 | 64 | -1464.1 |

By Eq. (12), the relative error from omitting $G$ is largest for the lightest pair, where it is 2.5 × 10⁻⁶.

From the lightest pair to the heaviest, $\bar a$ grows by 1.2 %, while $s$ advances by 1.49, which is more than a full cycle. The changes of sign come from the phase.

Equation (14) puts zeros at $2\mu$ = 169.28 and 174.67 amu, and poles at 170.62 and 176.03 amu. The pair 170 + 170 lies between the first zero and the first pole, so its scattering length is negative. The pair 170 + 172 lies beyond that pole and has one more bound state and a positive scattering length. The pairs 174 + 176 and 176 + 176 lie in the next negative interval, the latter 0.086 amu below the pole.

The pair 168 + 176 has a mean mass of 171.94 amu, close to the mass of $^{172}$Yb. Equation (15) gives it a shift $\Delta s$ = −0.017, a small part of a cycle, which places it next to 172 + 172 in the table.

At fixed $C_6$, Eq. (10) gives $s\propto\sigma^{-2}$. Reducing $\sigma$ by the fraction $1-(1+1/s_{\rm r})^{-1/2}$, here 0.77 %, carries the reference pair through a whole cycle. If $\sigma$ is described by a smooth distribution much wider than this, $\Phi$ is close to uniform modulo $\pi$, as supposed in Problem 6. The phases of different pairs remain tied together by Eq. (13).

## Problem 10. From two Yb pairs to the others

Now treat the well as unknown. You have the same $C_6$, the information that $N$ is below 100, and two made-up readings taken from the table by rounding: $a_1$ = 154 $a_0$ for 172 + 172 and $a_2$ = 47 $a_0$ for 174 + 174. Find the number of bound states of 172 + 172 and predict the scattering lengths of 170 + 170 and 170 + 172.

**Solution.** Invert Eq. (6) with the principal branch of the arctangent:

$$s_i=N_i+\tfrac18+f_i,\qquad f_i=\frac1\pi\arctan\left(1-\frac{a_i}{\bar a_i}\right).$$

Since $|f_i|<1/2$, Eq. (8) identifies the integer $N_i$ as the number of bound states. One reading fixes $f_i$ and leaves $N_i$ open. Mass scaling supplies the missing relation, $s_2=\rho s_1$ with $\rho=\sqrt{\mu_2/\mu_1}$. Subtracting the two phases gives

$$s_1=\frac{j+f_2-f_1}{\rho-1},\qquad j=N_2-N_1 .$$

The integer $j$ cannot be negative, because the heavier pair has the larger phase. The readings give $f_1$ = −0.2557 and $f_2$ = 0.1157, and the masses give $1/(\rho-1)$ = 172.2.

For $j=0$ the estimate of $N_1=s_1-1/8-f_1$ is 64.07. Each further unit of $j$ adds $1/(\rho-1)$ and violates the stated bound on $N$. Taking the nearest integer, we find $N_1$ = 64, in agreement with the table.

The quotient for $s_1$ multiplies any error in $f_2-f_1$ by $1/(\rho-1)$. Once the integer is known, this amplification is avoided by using $s_1=N_1+1/8+f_1$ = 63.869 as the reference phase. Equation (13) then predicts $a$ = -101 $a_0$ for 170 + 170 and $a$ = 492 $a_0$ for 170 + 172, both within 1 % of the table. Under the four premises, $C_6$, the number of bound states of one pair and the scattering length of that pair determine the scattering length of every other isotope pair.